**Net radiative flux between two grey plates, tested by counting reflections**

The program tests $q=\sigma(T_1^4-T_2^4)/(1/e_1+1/e_2-1)$, where $q$ is the net flux from plate 1 to plate 2, $T_i$ are the temperatures, $e_i$ the emissivities and $\sigma$ the Stefan–Boltzmann constant. It asserts that the formula agrees with an explicit account of the energy absorbed at every reflection, for shiny, mixed and black plates. It also asserts the black-body flux against the integrated Planck spectrum, the wafer temperature against root finding, and the view factor of two discs against its closed form. Further assertions show that unequal emissivity and absorptivity would drive heat between plates of equal temperature, and that total emissivities fail for plates of mismatched colour. For a heater at 1300 K with emissivity 0.85 and a wafer with emissivity 0.68 in a chamber at 300 K, the output gives a wafer temperature of 1078 K and a flux of 5.18 W/cm². Broadband pyrometers would read 1155 K on the wafer's back and 980 K on its front. Edge loss of the finite discs lowers the wafer temperature by 16 K on average over the disc, but by only about 1 K at the centre and about 60 K at the rim, and a gap filled with hydrogen would conduct about 2.2 W/cm² at the same plate temperatures.

## Check in Python

```python
"""Net radiative flux between two infinite, opaque, grey parallel plates:
    q = sigma (T1^4 - T2^4) / (1/e1 + 1/e2 - 1)
e1, e2: emissivities; T1, T2: temperatures; E = sigma T^4: black-body flux.
The law is tested against explicit accounting of every reflection.
Example: silicon wafer (plate 2) heated by a graphite plate (plate 1) in
vacuum, with its front facing a large cold chamber at T0.
SI units inside the program unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

sigma = const.Stefan_Boltzmann
k_B = const.k


def black_flux(temperature):
    return sigma * temperature**4


def temperature_of(flux):
    return (flux / sigma) ** 0.25


def flux_law(E1, E2, e1, e2):
    return (E1 - E2) / (1 / e1 + 1 / e2 - 1)


def follow_light(start, absorb_far, absorb_home):
    """Energy absorbed by the far plate and by the emitting plate."""
    travelling, far, home = start, 0.0, 0.0
    while np.max(travelling) > 1e-16 * start_scale(start):
        hit = travelling * absorb_far
        far = far + hit
        travelling = travelling - hit
        hit = travelling * absorb_home
        home = home + hit
        travelling = travelling - hit
    return far, home


def start_scale(start):
    return max(float(np.max(start)), 1e-300)


def bounce_account(E1, E2, e1, e2, a1=None, a2=None):
    """Net loss of plate 1 and net gain of plate 2; a = absorptivity."""
    a1 = e1 if a1 is None else a1
    a2 = e2 if a2 is None else a2
    far_from_1, home_1 = follow_light(e1 * E1, a2, a1)
    far_from_2, home_2 = follow_light(e2 * E2, a1, a2)
    loss_1 = e1 * E1 - home_1 - far_from_2
    gain_2 = far_from_1 + home_2 - e2 * E2
    return loss_1, gain_2


# Black-body flux in atomic units, from the Planck spectrum
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
c_au = 1 / const.fine_structure
flux_unit = hartree**2 / (const.hbar * bohr**2)
T1 = 1300.0
tau = k_B * T1 / hartree
planck_flux_au = quad(
    lambda x: tau**4 * x**3 / np.expm1(x) / (4 * np.pi**2 * c_au**2)
    * 1e20, 1e-10, 60, epsabs=0, epsrel=1e-10)[0] / 1e20
closed_flux_au = np.pi**2 * tau**4 / (60 * c_au**2)
assert np.isclose(planck_flux_au, closed_flux_au, rtol=1e-8, atol=0)
assert np.isclose(planck_flux_au * flux_unit, black_flux(T1), rtol=1e-7)

# Flux law against the energy account, including shiny and black plates
for e1_try, e2_try in [(0.05, 0.08), (0.3, 0.9), (0.85, 0.68), (1.0, 1.0)]:
    for E1_try, E2_try in [(5.0, 2.0), (1.0, 3.0), (2.0, 2.0)]:
        law = flux_law(E1_try, E2_try, e1_try, e2_try)
        loss, gain = bounce_account(E1_try, E2_try, e1_try, e2_try)
        assert np.isclose(loss, law, rtol=1e-10, atol=1e-11)
        assert np.isclose(gain, law, rtol=1e-10, atol=1e-11)
assert bounce_account(1.0, 0.0, 1e-3, 0.7)[1] < 1.01e-3

# Unequal emissivity and absorptivity: net heat at equal temperatures
violation = bounce_account(1.0, 1.0, 0.8, 0.6, a1=0.5, a2=0.6)[0]
expected_violation = (0.8 * 0.6 - 0.6 * 0.5) / (1 - 0.5 * 0.4)
assert np.isclose(violation, expected_violation, rtol=1e-10)
assert violation > 0.1

# Example: rough typical values
e1, e2, T0 = 0.85, 0.68, 300.0
gap, radius, thickness = 5e-3, 0.100, 0.725e-3
r1, r2 = 1 - e1, 1 - e2
E1, E0 = black_flux(T1), black_flux(T0)


def wafer_flux(e_wafer):
    gap_factor = 1 / e1 + 1 / e_wafer - 1
    front_factor = 1 / e_wafer
    return (front_factor * E1 + gap_factor * E0) / (gap_factor + front_factor)


E2 = wafer_flux(e2)
T2 = temperature_of(E2)
q = flux_law(E1, E2, e1, e2)


def wafer_imbalance(temperature):
    E = black_flux(temperature)
    return bounce_account(E1, E, e1, e2)[1] - bounce_account(E, E0, e2, 1.0)[0]


T2_root = brentq(wafer_imbalance, T0, T1, xtol=1e-9)
assert np.isclose(T2, T2_root, atol=1e-6)

partial = [e1 * e2 * (E1 - E2) * sum((r1 * r2) ** n for n in range(m))
           for m in (1, 2, 3)]
assert partial[0] < partial[1] < partial[2] < q


# Finite coaxial discs: view factor from the overlap of shifted discs
def disc_overlap(theta):
    u = min(gap * np.tan(theta) / (2 * radius), 1.0)
    return 2 / np.pi * (np.arccos(u) - u * np.sqrt(1 - u * u))


view = quad(lambda t: np.sin(2 * t) * disc_overlap(t),
            0, np.arctan(2 * radius / gap), epsrel=1e-9, limit=200)[0]
X = 2 + (gap / radius) ** 2
assert np.isclose(view, (X - np.sqrt(X * X - 4)) / 2, atol=1e-6)


def disc_balance(F):
    """Outgoing fluxes J1, J2 and wafer black-body flux at steady state."""
    matrix = np.array([[1, -r1 * F, 0], [-r2 * F, 1, -e2], [-F, 0, 2]])
    source = np.array([e1 * E1 + r1 * (1 - F) * E0,
                       r2 * (1 - F) * E0, (2 - F) * E0])
    return np.linalg.solve(matrix, source)


J1, J2, E2_infinite = disc_balance(1.0)
assert np.isclose(E2_infinite, E2, rtol=1e-10)
assert np.isclose(J1 - J2, bounce_account(E1, E2, e1, e2)[1], rtol=1e-9)
assert np.isclose(J2, (e2 * E2 + r2 * e1 * E1) / (1 - r1 * r2), rtol=1e-10)
T2_disc = temperature_of(disc_balance(view)[2])
assert T2_disc < T2
T_back = temperature_of(J2)
T_front = temperature_of(e2 * E2 + r2 * E0)
assert T_front < T2 < T_back


# Coloured plates: two wavelength bands, short and long
def short_fraction(temperature, edge):
    x_edge = const.h * const.c / (edge * k_B * temperature)
    integral = quad(lambda x: x**3 / np.expm1(x), x_edge, x_edge + 60)[0]
    return 15 / np.pi**4 * integral


def coloured_ratio(bands1, bands2, edge):
    """True flux over the law fed with total emissivities."""
    f1, f2 = short_fraction(T1, edge), short_fraction(T2, edge)
    parts1, parts2 = np.array([f1, 1 - f1]), np.array([f2, 1 - f2])
    true = sum(bounce_account(E1 * p1, E2 * p2, b1, b2)[1]
               for p1, p2, b1, b2 in zip(parts1, parts2, bands1, bands2))
    total1, total2 = parts1 @ np.array(bands1), parts2 @ np.array(bands2)
    return true / flux_law(E1, E2, total1, total2)


assert np.isclose(coloured_ratio((e1, e1), (e2, e2), 5e-6), 1, atol=1e-7)
mismatch_ratio = coloured_ratio((0.9, 0.1), (0.1, 0.9), 3e-6)
assert mismatch_ratio < 0.7
step_ratio = coloured_ratio((e1, e1), (0.70, 0.60), 5e-6)

# Angle-dependent wafer: smooth surface with refractive index n
n_index = 3.45
nodes, node_weights = np.polynomial.legendre.leggauss(300)
mu = (nodes + 1) / 2
mu_inside = np.sqrt(1 - (1 - mu**2) / n_index**2)
reflect_s = ((mu - n_index * mu_inside) / (mu + n_index * mu_inside)) ** 2
reflect_p = ((n_index * mu - mu_inside) / (n_index * mu + mu_inside)) ** 2
e_angle = 1 - np.array([reflect_s, reflect_p])
weight = np.array([mu * node_weights / 2] * 2)
assert np.isclose(weight.sum(), 1)
e_hemi = float(np.sum(weight * e_angle))
law_hemi = flux_law(E1, E2, e1, e_hemi)
J_heater = 0.0
for _ in range(100):
    arriving = np.sum(weight * (e_angle * E2 + (1 - e_angle) * J_heater))
    J_heater = e1 * E1 + r1 * arriving
arriving = np.sum(weight * (e_angle * E2 + (1 - e_angle) * J_heater))
assert np.isclose(J_heater - arriving, law_hemi, rtol=1e-9)
specular = np.sum(weight * bounce_account(E1, E2, e1, e_angle)[1])
specular_ratio = specular / law_hemi
assert specular_ratio < 1 - 1e-5

# Other neglected effects, with rough material values
absorption = 1e4          # 1/m, heavily doped silicon in the infrared
k_silicon = 30.0          # W/(m K), hot silicon
k_hydrogen = 0.5          # W/(m K), hot hydrogen gas
pressure_torr = 1e-6
transmission = np.exp(-absorption * thickness)
wafer_drop = q * thickness / k_silicon
mass_H2 = 2.016 * const.atomic_mass
impacts = pressure_torr * const.torr / np.sqrt(
    2 * np.pi * mass_H2 * k_B * T2)
gas_flux = impacts * 3 * k_B * (T1 - T2)
hydrogen_flux = k_hydrogen * (T1 - T2) / gap
peak_wavelength = const.physical_constants[
    "Wien wavelength displacement law constant"][0] / T2
assert gas_flux < 1e-3 * q and gap > 100 * peak_wavelength

W = 1e-4                  # W/m^2 to W/cm^2
eV_flux = q / const.e * 1e-20
print(f"Stefan-Boltzmann constant: {sigma:.6e} W/(m^2 K^4)")
print(f"Heater kT: {tau:.6e} hartree")
print(f"Heater black flux, Planck integral: {planck_flux_au:.6e} a.u.")
print(f"Heater black flux, closed form: {closed_flux_au:.6e} a.u.")
print(f"Heater temperature T1: {T1:.0f} K")
print(f"Chamber temperature T0: {T0:.0f} K")
print(f"Heater emissivity e1: {e1:.2f}")
print(f"Wafer emissivity e2: {e2:.2f}")
print(f"Gap: {gap*1e3:.1f} mm")
print(f"Wafer diameter: {2*radius*1e3:.0f} mm")
print(f"Wafer thickness: {thickness*1e3:.3f} mm")
print(f"Gap factor 1/e1+1/e2-1: {1/e1+1/e2-1:.4f}")
print(f"Front factor 1/e2: {1/e2:.4f}")
print(f"Black flux at T1: {E1*W:.4f} W/cm^2")
print(f"Black flux at T2: {E2*W:.4f} W/cm^2")
print(f"Black flux at T0: {E0*W:.4f} W/cm^2")
print(f"Wafer temperature T2, formula: {T2:.2f} K")
print(f"Wafer temperature T2, bounce account: {T2_root:.2f} K")
print(f"Net flux q, formula: {q*W:.4f} W/cm^2")
print(f"Net flux q, bounce account: "
      f"{bounce_account(E1, E2, e1, e2)[1]*W:.4f} W/cm^2")
print(f"Net flux q, converted: {eV_flux:.1f} eV/(angstrom^2 s)")
print(f"Round-trip factor r1*r2: {r1*r2:.4f}")
for count, value in enumerate(partial, 1):
    print(f"Net flux from first {count} series term(s): {value*W:.4f} W/cm^2")
print(f"Outgoing flux J1: {J1*W:.4f} W/cm^2")
print(f"Outgoing flux J2: {J2*W:.4f} W/cm^2")
print(f"Broadband pyrometer on wafer back: {T_back:.1f} K")
print(f"Broadband pyrometer on wafer front: {T_front:.1f} K")
print(f"Equal-T flux, e=(0.8,0.6), a=(0.5,0.6): {violation:.4f} of E")
print(f"View factor of the discs: {view:.4f}")
print(f"Mean wafer temperature with edge loss: {T2_disc:.1f} K")
print(f"Mean shift by edge loss: {T2_disc-T2:.1f} K")
for e_alt in (e2 - 0.05, e2 + 0.05):
    print(f"Wafer temperature if e2={e_alt:.2f}: "
          f"{temperature_of(wafer_flux(e_alt)):.1f} K")
print(f"Step e2 0.70/0.60 at 5 um, true/law: {step_ratio:.5f}")
print(f"Mismatched colours 0.9/0.1, 0.1/0.9 at 3 um: {mismatch_ratio:.4f}")
print(f"Refractive index for angular test: {n_index:.2f}")
print(f"Hemispherical emissivity from index: {e_hemi:.4f}")
print(f"Both plates specular, angle-independent heater, true/law: {specular_ratio:.5f}")
print(f"Assumed absorption coefficient: {absorption/100:.0f} 1/cm")
print(f"Single-pass internal transmission: {transmission:.2e}")
print(f"Assumed silicon conductivity: {k_silicon/100:.2f} W/(cm K)")
print(f"Temperature drop through wafer: {wafer_drop:.2f} K")
print(f"Assumed residual H2 pressure: {pressure_torr:.0e} Torr")
print(f"Residual-gas heat flux: {gas_flux*W:.2e} W/cm^2")
print(f"Assumed H2 conductivity: {k_hydrogen/100:.4f} W/(cm K)")
print(f"Conduction if gap is filled with H2: {hydrogen_flux*W:.2f} W/cm^2")
print(f"Peak thermal wavelength at T2: {peak_wavelength*1e6:.2f} um")
print(f"Gap over peak wavelength: {gap/peak_wavelength:.0f}")
print("no test failed")
```

Printed output:

```
Stefan-Boltzmann constant: 5.670374e-08 W/(m^2 K^4)
Heater kT: 4.116855e-03 hartree
Heater black flux, Planck integral: 2.516179e-15 a.u.
Heater black flux, closed form: 2.516179e-15 a.u.
Heater temperature T1: 1300 K
Chamber temperature T0: 300 K
Heater emissivity e1: 0.85
Wafer emissivity e2: 0.68
Gap: 5.0 mm
Wafer diameter: 200 mm
Wafer thickness: 0.725 mm
Gap factor 1/e1+1/e2-1: 1.6471
Front factor 1/e2: 1.4706
Black flux at T1: 16.1952 W/cm^2
Black flux at T2: 7.6635 W/cm^2
Black flux at T0: 0.0459 W/cm^2
Wafer temperature T2, formula: 1078.21 K
Wafer temperature T2, bounce account: 1078.21 K
Net flux q, formula: 5.1799 W/cm^2
Net flux q, bounce account: 5.1799 W/cm^2
Net flux q, converted: 3233.1 eV/(angstrom^2 s)
Round-trip factor r1*r2: 0.0480
Net flux from first 1 series term(s): 4.9313 W/cm^2
Net flux from first 2 series term(s): 5.1680 W/cm^2
Net flux from first 3 series term(s): 5.1794 W/cm^2
Outgoing flux J1: 15.2810 W/cm^2
Outgoing flux J2: 10.1011 W/cm^2
Broadband pyrometer on wafer back: 1155.3 K
Broadband pyrometer on wafer front: 979.8 K
Equal-T flux, e=(0.8,0.6), a=(0.5,0.6): 0.2250 of E
View factor of the discs: 0.9512
Mean wafer temperature with edge loss: 1062.2 K
Mean shift by edge loss: -16.1 K
Wafer temperature if e2=0.63: 1079.3 K
Wafer temperature if e2=0.73: 1077.1 K
Step e2 0.70/0.60 at 5 um, true/law: 1.02433
Mismatched colours 0.9/0.1, 0.1/0.9 at 3 um: 0.2662
Refractive index for angular test: 3.45
Hemispherical emissivity from index: 0.6803
Both plates specular, angle-independent heater, true/law: 0.99221
Assumed absorption coefficient: 100 1/cm
Single-pass internal transmission: 7.10e-04
Assumed silicon conductivity: 0.30 W/(cm K)
Temperature drop through wafer: 1.25 K
Assumed residual H2 pressure: 1e-06 Torr
Residual-gas heat flux: 6.92e-06 W/cm^2
Assumed H2 conductivity: 0.0050 W/(cm K)
Conduction if gap is filled with H2: 2.22 W/cm^2
Peak thermal wavelength at T2: 2.69 um
Gap over peak wavelength: 1860
no test failed
```
